# Predicting the moves of a staircase Fermi level

Take a model of nitrogen-doped 6H-SiC in which nitrogen forms three kinds of donor, one for each kind of site. Number them from shallow to deep, with levels $E_1>E_2>E_3$ and concentrations $N_j$. What happens to the Fermi level $E_F$ when one condition changes?

## The rule

Each donor is either neutral, holding one electron, or singly ionized. Let $g_j$ be the degeneracy of the neutral state divided by that of the ionized state. All $N_a$ acceptors are taken as ionized, and free carriers are left out of the charge balance:

$$\sum_j \frac{N_j}{1+g_j e^{(E_F-E_j)/kT}}=N_a .$$

The left side decreases as $E_F$ rises, so adding acceptors lowers $E_F$.

Let $S_j=N_1+\dots+N_j$, with $S_0=0$, and let the level spacings be much larger than $kT$.

**On a step**, $S_{j-1}<N_a<S_j$. Away from the edges of the step, treat shallower donors as all ionized and deeper ones as all neutral. Species $j$ then has $N_a-S_{j-1}$ ionized and $S_j-N_a$ neutral donors. Their ratio gives

$$E_F=E_j+kT\ln\frac{S_j-N_a}{g_j(N_a-S_{j-1})}.$$

**On a riser**, $N_a$ is close to $S_j$, and $E_F$ lies several $kT$ from both $E_j$ and $E_{j+1}$. The few neutral donors of species $j$ and the few ionized donors of species $j+1$ obey

$$N_a-S_j=\frac{N_{j+1}}{g_{j+1}}e^{(E_{j+1}-E_F)/kT}-N_jg_je^{(E_F-E_j)/kT}.$$

At $N_a=S_j$ the two terms are equal, and $E_F$ takes the value

$$E^*=\frac{E_j+E_{j+1}}2+\frac{kT}2\ln\frac{N_{j+1}}{N_jg_jg_{j+1}}.$$

Measured from this centre, the balance reads

$$N_a-S_j=-w\sinh\frac{E_F-E^*}{kT},\qquad w=2\sqrt{\frac{N_jN_{j+1}g_j}{g_{j+1}}}\;e^{-(E_j-E_{j+1})/2kT}.$$

Call $w$ the riser width: along the tangent at the centre, a change $w$ in $N_a$ moves $E_F$ by $kT$.

## The starting point

Assume levels 80, 130 and 150 meV below the conduction band edge, which is the zero of energy. Assume also $N_j=$ 10¹⁷ cm⁻³ and $g_j=$ 2 for every site. The temperature is 30 K, so $kT=$ 2.59 meV and the smaller spacing, $E_2-E_3$, is 7.74 $kT$.

With $N_a=$ 1.5 × 10¹⁷ cm⁻³, site 2 is half ionized. The logarithm's argument is $1/2$, and $E_F=E_2-kT\ln2=$ −132 meV.

Changes 1 to 3 each start from this state.

## Change 1: more acceptors, same step

Raise $N_a$ to 1.8 × 10¹⁷ cm⁻³. **Pause: which way does $E_F$ move, and is the scale $kT$ or the level spacing?**

*Reasoning.* More acceptors take more electrons from site 2, so $E_F$ falls. The step is the same, so only the logarithm changes, and the scale is $kT$.

*Calculation.* The argument goes from $1/2$ to $1/8$:

$$\Delta E_F=-kT\ln4 .$$

$E_F$ falls by 3.58 meV.

## Change 2: more acceptors, next step

Raise $N_a$ to 2.2 × 10¹⁷ cm⁻³ instead. **Pause: is the fall larger or smaller than $E_2-E_3$?**

*Reasoning.* Now $N_a>S_2$, so site 3 pins $E_F$. The start lies below $E_2$. At the end most site-3 donors are still neutral, and the argument is 2, which puts $E_F$ above $E_3$. Both offsets shorten the fall.

*Calculation.*

$$\Delta E_F=-(E_2-E_3)+2kT\ln2 .$$

$E_F$ falls by 16.4 meV, compared with a spacing of 20.0 meV.

## Change 3: cooling on the step

Keep the starting $N_a$ and cool to 20 K. **Pause: does $E_F$ rise, fall or stay?**

*Reasoning.* The occupation of site 2 is fixed by $N_a$, so the logarithm stays at $-\ln2$. Its prefactor $kT$ shrinks, and $E_F$ rises towards $E_2$.

*Calculation.* With $T'$ the new temperature,

$$\Delta E_F=k(T-T')\ln2 ,$$

a rise of 0.597 meV.

## Change 4: a deeper third level

Return to 30 K and move level 3 to 160 meV below the band edge. **Pause: what happens at the starting $N_a$, and what happens at $N_a=S_2$?**

*Reasoning.* The formula for step 2 does not contain $E_3$, so at the starting $N_a$ it predicts no shift. At $N_a=S_2$, $E_F$ follows the mean of $E_2$ and $E_3$, so it falls by half the displacement of $E_3$. The larger spacing also narrows the riser.

*Calculation.* At $N_a=S_2$, $E_F$ moves from −142 to −147 meV, a fall of 5.00 meV. The width $w$ shrinks from 4.18 × 10¹⁵ to 6.04 × 10¹⁴ cm⁻³.

**Last pause: with level 3 back in its original place, how much would cooling to 20 K narrow the same riser?**

By the same factor. With equal $N_j$ and equal $g_j$, $w$ depends on temperature and level spacing through $(E_2-E_3)/kT$ alone, and either change multiplies this ratio by $3/2$. The width becomes 6.04 × 10¹⁴ cm⁻³.